# Fewest-Switches Hopping: Population Flux, Internal Consistency and Approximate Detailed Balance: test program

```python
"""
Result under test: fewest-switches surface hopping.
  Hop probability a -> k in dt:  max(0, b_ka dt / rho_a),
  b_kj = -2 Re(conj(c_k) c_j) v.d_kj,  rho_j = |c_j|^2,
  d_kj = <phi_k | grad phi_j> for real adiabatic states phi.
Claims: (1) b sums to the population derivative; (2) walkers sharing one
coefficient history reproduce rho if every hop is accepted; (3) rescaling
the velocity along d and rejecting forbidden hops gives approximate
detailed balance if the coupling region is narrow and the coefficients
are reset to the active state before each passage; in wider regions the
departure can be large. Hartree atomic units throughout.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.special import ndtr

rng = np.random.default_rng(12345)

# ---------- Three states on a prescribed path: flux and consistency ----------
speed, r_start, r_end, n_steps = 0.01, -4.0, 4.0, 2000
dt = (r_end - r_start) / speed / n_steps
slope = np.diag([0.01, -0.01, 0.0])
constant = np.array([[0.0, 0.004, 0.003],
                     [0.004, 0.0, 0.002],
                     [0.003, 0.002, 0.004]])


def hamiltonian(r):
    return constant + np.asarray(r)[:, None, None] * slope


r_grid = np.linspace(r_start, r_end, n_steps + 1)
energy, states = np.linalg.eigh(hamiltonian(r_grid))
for j in range(3):          # fix the arbitrary signs of the initial states
    big = np.argmax(abs(states[0, :, j]))
    states[0, :, j] *= np.sign(states[0, big, j])
start = np.sqrt([0.6, 0.3, 0.1]) * np.exp(1j * np.array([0.0, 1.0, -1.0]))
psi = np.empty((n_steps + 1, 3), complex)
psi[0] = states[0] @ start
mid_e, mid_v = np.linalg.eigh(hamiltonian(0.5 * (r_grid[1:] + r_grid[:-1])))
for n in range(n_steps):    # propagation in the fixed diabatic basis
    psi[n + 1] = mid_v[n] @ (np.exp(-1j * mid_e[n] * dt)
                             * (mid_v[n].T @ psi[n]))
coef = np.einsum('nij,ni->nj', states, psi)
rho = abs(coef) ** 2

force = np.einsum('nik,il,nlj->nkj', states, slope, states)
gaps = energy[:, None, :] - energy[:, :, None]
diagonal = np.eye(3, dtype=bool)
coupling = np.where(diagonal, 0.0, force / np.where(diagonal, 1.0, gaps))
flux = -2 * speed * coupling * np.real(
    coef.conj()[:, :, None] * coef[:, None, :])
numeric_rate = (rho[2:] - rho[:-2]) / (2 * dt)
formula_rate = flux.sum(axis=2)[1:-1]
flux_error = abs(numeric_rate - formula_rate).max()
rate_scale = abs(numeric_rate).max()
assert flux_error < 2e-3 * rate_scale   # finite-difference error, order dt^2

n_walkers = 20000
active = np.minimum((rng.random(n_walkers)[:, None]
                     > np.cumsum(rho[0])).sum(axis=1), 2)
hops, worst = 0, 0.0
for n in range(n_steps):
    chance = np.maximum(0.0, flux[n]) * dt / rho[n][None, :]
    ladder = np.cumsum(chance, axis=0).T
    target = (rng.random(n_walkers)[:, None] >= ladder[active]).sum(axis=1)
    jump = target < 3
    hops += jump.sum()
    active = np.where(jump, target, active)
    fraction = np.bincount(active, minlength=3) / n_walkers
    worst = max(worst, abs(fraction - rho[n + 1]).max())
assert worst < 0.02         # sampling error about 0.0035 per point
mean_hops = hops / n_walkers
least_hops = np.maximum(0.0, flux[:-1]).sum() * dt
assert abs(mean_hops - least_hops) < 0.05
redraw = np.minimum((rng.random((n_steps + 1, 500))[:, :, None]
                     > np.cumsum(rho, axis=1)[:, None, :]).sum(axis=2), 2)
redraw_hops = (redraw[1:] != redraw[:-1]).sum() / 500
assert redraw_hops > 10 * mean_hops

print("THREE STATES, PRESCRIBED PATH")
print(f"speed {speed} a.u., time step {dt:.3f} a.u., steps {n_steps}")
print("initial populations:", np.round(rho[0], 4))
m = n_steps // 2
print(f"at R = {r_grid[m]:.2f} bohr:")
print("  energies (hartree):", np.round(energy[m], 6))
print("  populations:", np.round(rho[m], 4))
for k, j in ((1, 0), (2, 0), (2, 1)):
    print(f"  flux b_{k}{j} = {flux[m, k, j]:+.4e} per a.u. time")
for a in range(3):
    g = np.maximum(0.0, flux[m, :, a]) * dt / rho[m, a]
    print(f"  hop chances from {a} to 0,1,2 in one step:", np.round(g, 6))
print(f"largest |d rho/dt| {rate_scale:.3e}, flux error {flux_error:.1e}")
print("final populations:", np.round(rho[-1], 4))
print("final walker fractions:", np.round(fraction, 4))
print(f"walkers {n_walkers}, worst difference at any time {worst:.4f}")
print(f"hops per walker {mean_hops:.3f}, from flux {least_hops:.3f}")
print(f"hops per walker if state redrawn each step {redraw_hops:.0f}")

# ---------- Two-state hopping through a localized coupling region ----------
MASS, GAP, ANGLE = 2000.0, 0.001, np.pi / 4
TEMPERATURE = 300.0
KT = TEMPERATURE * physical_constants['kelvin-hartree relationship'][0]


def passage(c0, c1, active, kinetic, angle, width, gap, steps, rescale=True):
    """Cross a Gaussian coupling d_10(x) of area angle and std width.

    The hop chance per step is the relative population loss of the active
    state, i.e. the two-state flux integrated over that step."""
    edges = np.linspace(-5, 5, steps + 1)
    dx = width * (edges[1] - edges[0])
    for turn in angle * np.diff(ndtr(edges)):
        half = np.exp(-0.5j * gap * dx / np.sqrt(2 * kinetic / MASS))
        c1 = c1 * half
        new0 = np.cos(turn) * c0 + np.sin(turn) * c1
        new1 = np.cos(turn) * c1 - np.sin(turn) * c0
        before = np.where(active == 1, abs(c1) ** 2, abs(c0) ** 2)
        after = np.where(active == 1, abs(new1) ** 2, abs(new0) ** 2)
        chance = 1 - after / np.maximum(before, 1e-300)
        accepted = rng.random(active.size) < chance
        if rescale:
            new_kinetic = kinetic + np.where(active == 1, gap, -gap)
            accepted &= new_kinetic > 0
            kinetic = np.where(accepted, new_kinetic, kinetic)
        active = np.where(accepted, 1 - active, active)
        c0, c1 = new0, new1 * half
    return c0, c1, active


def pure(active):
    return (active == 0).astype(complex), (active == 1).astype(complex)


# Consistency is lost, with no frustrated hop, when histories differ.
n = 60000
first, second = np.pi / 6, np.pi / 12
active = np.zeros(n, int)
c0, c1 = pure(active)
c0, c1, active = passage(c0, c1, active, np.full(n, KT), first, 1.0, 0.0, 60)
fraction_first, rho_first = active.mean(), (abs(c1) ** 2).mean()
assert abs(fraction_first - rho_first) < 0.01
c1 = np.where(active == 1, -c1, c1)     # surface-dependent phase of pi
c0, c1, active = passage(c0, c1, active, np.full(n, KT), second, 1.0, 0.0, 60)
split_fraction, split_rho = active.mean(), (abs(c1) ** 2).mean()
split_formula = (np.sin(first + second) ** 2 - np.sin(first) ** 2
                 + np.sin(first - second) ** 2)
assert abs(split_fraction - split_formula) < 0.01
assert abs(split_fraction - split_rho) > 0.05
print("DIFFERENT HISTORIES, ZERO GAP, NO FRUSTRATED HOPS")
print(f"region angles {first:.4f} and {second:.4f} rad, phase shift pi")
print(f"after region 1: fraction {fraction_first:.4f}, rho {rho_first:.4f}")
print(f"after region 2: fraction {split_fraction:.4f}, "
      f"mean rho {split_rho:.4f}")
print(f"fraction predicted by hand formula {split_formula:.4f}")

# ---------- Velocity map in three dimensions ----------
masses = np.array([2000.0, 3000.0, 5000.0])
direction = np.array([1.0, 0.5, -0.7])
velocity = np.array([0.002, 0.001, -0.001])


def along_coupling(v):
    roots = np.roots([0.5 * np.sum(direction ** 2 / masses),
                      v @ direction, GAP])
    gamma = roots[np.argmin(abs(roots))].real
    return v + gamma * direction / masses


def isotropic(v):
    return v * np.sqrt(1 - GAP / (0.5 * np.sum(masses * v ** 2)))


def flux_factor(rule):
    h = 1e-7
    jac = np.array([(rule(velocity + h * e) - rule(velocity - h * e)) / (2 * h)
                    for e in np.eye(3)]).T
    return abs(np.linalg.det(jac) * (rule(velocity) @ direction)
               / (velocity @ direction))


kin_before = 0.5 * np.sum(masses * velocity ** 2)
kin_after = 0.5 * np.sum(masses * along_coupling(velocity) ** 2)
kin_along = (0.5 * (velocity @ direction) ** 2
             / np.sum(direction ** 2 / masses))
factor_d, factor_iso = flux_factor(along_coupling), flux_factor(isotropic)
scale = np.sqrt(1 - GAP / kin_before)
assert abs(kin_before - kin_after - GAP) < 1e-10
assert abs(factor_d - 1) < 1e-5
assert abs(factor_iso - scale ** 2) < 1e-5
print("VELOCITY MAP, UPWARD HOP, 3 COORDINATES")
print(f"kinetic energy {kin_before:.6f} -> {kin_after:.6f} hartree")
print(f"part along d before the hop {kin_along:.6f} hartree")
print(f"flux factor |v'.d|dv'/(|v.d|dv): along d {factor_d:.6f}")
print(f"  isotropic {factor_iso:.6f}, with speed scale s = {scale:.6f}")

# ---------- Detailed balance in a heat bath ----------
boltzmann = np.exp(-GAP / KT)
n = 80000
# Flux-weighted thermal kinetic energies: exponential law, mean KT.
thermal = -KT * np.log((np.arange(n) + 0.5) / n)


def up_and_down(width, steps, rescale=True):
    result = []
    for origin in (0, 1):
        a = np.full(n, origin)
        c0, c1 = pure(a)
        c0, c1, a = passage(c0, c1, a, thermal, ANGLE, width, GAP, steps,
                            rescale)
        result.append(np.mean(a != origin))
        if origin == 0:
            mean_rho = np.mean(abs(c1) ** 2)
    up, down = result
    error = np.sqrt((1 - up) / (up * n) + (1 - down) / (down * n))
    return up, down, mean_rho, error


print("TWO STATES IN A HEAT BATH")
print(f"gap {GAP} hartree, mass {MASS:.0f} m_e, angle {ANGLE:.4f} rad")
print(f"T = {TEMPERATURE:.0f} K, kT = {KT:.6e} hartree")
print(f"Boltzmann factor {boltzmann:.4f}, sin^2(angle) {np.sin(ANGLE)**2:.4f}")
relative = {}
for width, steps in ((0.02, 80), (0.5, 80), (2.0, 140)):
    up, down, mean_rho, error = up_and_down(width, steps)
    relative[width] = (up / down / boltzmann, error)
    print(f"width {width} bohr: Q_up {up:.4f}, Q_down {down:.4f}")
    print(f"  ratio {up/down:.4f}, ratio/Boltzmann {up/down/boltzmann:.3f}"
          f" (rel. error {error:.3f})")
    if width == 0.02:
        assert abs(down - np.sin(ANGLE) ** 2) < 0.012
        assert abs(up / down / boltzmann - 1) < 0.04
        assert mean_rho - up > 0.2      # rejected hops break consistency
        print(f"  from state 0: mean rho_1 {mean_rho:.4f}, fraction {up:.4f}")
assert abs(relative[2.0][0] - 1) > 4 * relative[2.0][1]
up, down, _, _ = up_and_down(0.02, 80, rescale=False)
assert abs(up / down - 1) < 0.03
print(f"no rescaling, no rejection, width 0.02: ratio {up/down:.4f}")


def long_run(reset, walkers=4000, passages=50, discard=20):
    a = np.zeros(walkers, int)
    c0, c1 = pure(a)
    record = []
    for step in range(passages):
        if reset:
            c0, c1 = pure(a)
        c1 = c1 * np.exp(2j * np.pi * rng.random(walkers))  # free flight
        kinetic = rng.exponential(KT, walkers) + 1e-15
        c0, c1, a = passage(c0, c1, a, kinetic, ANGLE, 0.02, GAP, 50)
        if step >= discard:
            record.append(a.mean())
    return np.mean(record)


expected = boltzmann / (1 + boltzmann)
with_reset, without_reset = long_run(True), long_run(False)
assert abs(with_reset - expected) < 0.012
assert without_reset < 0.47
print("upper-state population after many passages, width 0.02 bohr:")
print(f"  Boltzmann {expected:.4f}, coefficients reset {with_reset:.4f}")
print(f"  coefficients never reset {without_reset:.4f}")
print("success")
```

Running it gives:

```
THREE STATES, PRESCRIBED PATH
speed 0.01 a.u., time step 0.400 a.u., steps 2000
initial populations: [0.6 0.3 0.1]
at R = 0.00 bohr:
  energies (hartree): [-0.004077  0.000519  0.007557]
  populations: [4.178e-01 5.820e-01 3.000e-04]
  flux b_10 = +1.0322e-02 per a.u. time
  flux b_20 = +3.5195e-05 per a.u. time
  flux b_21 = +7.8903e-06 per a.u. time
  hop chances from 0 to 0,1,2 in one step: [-0.000e+00  9.883e-03  3.400e-05]
  hop chances from 1 to 0,1,2 in one step: [ 0.e+00 -0.e+00  5.e-06]
  hop chances from 2 to 0,1,2 in one step: [ 0.  0. -0.]
largest |d rho/dt| 1.056e-02, flux error 1.1e-06
final populations: [0.0707 0.6666 0.2627]
final walker fractions: [0.069  0.6671 0.2639]
walkers 20000, worst difference at any time 0.0068
hops per walker 1.141, from flux 1.136
hops per walker if state redrawn each step 988
DIFFERENT HISTORIES, ZERO GAP, NO FRUSTRATED HOPS
region angles 0.5236 and 0.2618 rad, phase shift pi
after region 1: fraction 0.2501, rho 0.2500
after region 2: fraction 0.3196, mean rho 0.3917
fraction predicted by hand formula 0.3170
VELOCITY MAP, UPWARD HOP, 3 COORDINATES
kinetic energy 0.008000 -> 0.007000 hartree
part along d before the hop 0.007515 hartree
flux factor |v'.d|dv'/(|v.d|dv): along d 1.000000
  isotropic 0.875000, with speed scale s = 0.935414
TWO STATES IN A HEAT BATH
gap 0.001 hartree, mass 2000 m_e, angle 0.7854 rad
T = 300 K, kT = 9.500435e-04 hartree
Boltzmann factor 0.3490, sin^2(angle) 0.5000
width 0.02 bohr: Q_up 0.1751, Q_down 0.4977
  ratio 0.3518, ratio/Boltzmann 1.008 (rel. error 0.008)
  from state 0: mean rho_1 0.4983, fraction 0.1751
width 0.5 bohr: Q_up 0.1427, Q_down 0.3040
  ratio 0.4693, ratio/Boltzmann 1.345 (rel. error 0.010)
width 2.0 bohr: Q_up 0.0137, Q_down 0.0336
  ratio 0.4074, ratio/Boltzmann 1.167 (rel. error 0.035)
no rescaling, no rejection, width 0.02: ratio 0.9952
upper-state population after many passages, width 0.02 bohr:
  Boltzmann 0.2587, coefficients reset 0.2555
  coefficients never reset 0.2379
success
```
